# Tien–Gordon Current of an ac-Driven Tunnel Junction and Its Bessel Weights: a numerical check

```python
# Result under test: the time-averaged current of a weakly coupled tunnel
# junction with voltage V(t) = V0 + Vac*cos(w*t) is
#     I_dc = sum_n J_n(alpha)^2 * I_0(V0 + n*hbar*w/e),  alpha = e*Vac/(hbar*w),
# where I_0(V) is the static current, J_n the Bessel function of order n, and
# the weights J_n^2 add up to one.
# Part A: mathematics of the weights.  Part B: time-dependent Schroedinger
# equation of a many-level junction (units hbar = e = w = 1).
# Part C: normal metal - insulator - superconductor junction
# (energies in meV, voltages in mV, resistance in kOhm, currents in nA).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import expm
from scipy.special import expit, jv


def orders_and_weights(alpha):
    n_max = int(1.2 * alpha) + 25
    n = np.arange(-n_max, n_max + 1)
    return n, jv(n, alpha) ** 2


# ---------------- Part A: Fourier coefficients, kernel, moments -------------
theta = 2 * np.pi * np.arange(1024) / 1024
worst_norm = 0.0
for a in (0.3, 1.5, 4.0, 12.0):
    n, w = orders_and_weights(a)
    for m in range(-6, 7):
        coefficient = np.mean(np.exp(-1j * a * np.sin(theta) + 1j * m * theta))
        assert abs(coefficient - jv(m, a)) < 1e-12
    for x in (0.7, 2.0, 4.1):
        averaged = np.mean(np.exp(-1j * a * (np.sin(theta) - np.sin(theta - x))))
        assert abs(averaged - np.sum(w * np.exp(-1j * n * x))) < 1e-12
    worst_norm = max(worst_norm, abs(w.sum() - 1))
    assert abs(np.sum(n * w)) < 1e-11
    assert abs(np.sum(n**2 * w) / (a**2 / 2) - 1) < 1e-10
    assert abs(np.sum(n**4 * w) / (3 * a**4 / 8 + a**2 / 2) - 1) < 1e-10
assert worst_norm < 1e-12
print(f"largest |sum of weights - 1|, alpha = 0.3 to 12: {worst_norm:.1e}")

# ---------------- Part B: Schroedinger equation of a driven junction --------
left_levels = np.linspace(-8, 8, 201)
right_levels = np.linspace(-0.3, 2.7, 61)
n_left = len(left_levels)
lead_energy = np.concatenate([left_levels, right_levels])
is_left = np.arange(len(lead_energy)) < n_left
occupation = expit(-lead_energy / 0.1)          # both leads: mu = 0, kT = 0.1
# The coupling selects right-hand levels near energy 1.2 (a smooth window).
window = np.exp(-((right_levels - 1.2) ** 2) / (4 * 0.3**2))
tunnel = np.zeros((len(lead_energy),) * 2)
tunnel[:n_left, n_left:] = 5e-4 * window
tunnel = tunnel + tunnel.T
period, first, last = 2 * np.pi, 4, 8           # measure from period 4 to 8


def mean_rates(u_first, u_last):
    """Mean particle current L -> R and mean growth of the lead energy."""
    change = (np.abs(u_last) ** 2 - np.abs(u_first) ** 2) @ occupation
    span = (last - first) * period
    return change[~is_left].sum() / span, (lead_energy @ change) / span


def static_run(bias):
    energy, vec = np.linalg.eigh(np.diag(lead_energy + bias * is_left) + tunnel)
    u = [(vec * np.exp(-1j * energy * m * period)) @ vec.T for m in (first, last)]
    return mean_rates(*u)[0]


def driven_run(bias, alpha, steps=64):
    dt = period / steps
    kick = expm(-1j * tunnel * dt)

    def phase(t1, t2):
        drive = alpha * (np.sin(t2) - np.sin(t1))
        angle = (lead_energy + bias * is_left) * (t2 - t1) + drive * is_left
        return np.exp(-1j * angle)[:, None]

    u = np.eye(len(lead_energy), dtype=complex)
    for s in range(steps):
        t = s * dt
        u = phase(t + dt / 2, t + dt) * (kick @ (phase(t, t + dt / 2) * u))
    u_first = np.linalg.matrix_power(u, first)
    return mean_rates(u_first, np.linalg.matrix_power(u, last))


sim_bias, sim_alpha = 0.3, 1.5
sim_current, sim_power = driven_run(sim_bias, sim_alpha)
sim_n = np.arange(-5, 6)
sim_static = np.array([static_run(sim_bias + m) for m in sim_n])
sim_w = jv(sim_n, sim_alpha) ** 2
sum_current = np.sum(sim_w * sim_static)
sum_power = np.sum(sim_w * (sim_bias + sim_n) * sim_static)
angles = np.pi * (np.arange(24) + 0.5) / 24
cycle_average = np.mean([static_run(sim_bias + sim_alpha * np.cos(q)) for q in angles])
print("simulated junction, units hbar = e = omega = 1:")
print(f"  bias {sim_bias}, alpha {sim_alpha}, levels L {n_left}, R {len(right_levels)}")
print(f"  undriven current:                {sim_static[5]:.4e}")
print(f"  driven current, time evolution:  {sim_current:.4e}")
print(f"  driven current, weighted sum:    {sum_current:.4e}")
print(f"  cycle average of static current: {cycle_average:.4e}")
print(f"  absorbed power, time evolution:  {sim_power:.4e}")
print(f"  absorbed power, weighted sum:    {sum_power:.4e}")
# Tolerances allow for level depletion, which is of higher order in coupling.
assert abs(sim_current / sum_current - 1) < 5e-3
assert abs(sim_power / sum_power - 1) < 1e-2
assert abs(cycle_average / sim_current - 1) > 0.05

# ---------------- Part C: normal metal - insulator - superconductor ---------
gap, resistance, temperature = 0.20, 10.0, 0.20        # meV, kOhm, K
bias, v_ac, frequency = 0.15, 0.12, 20e9               # mV, mV, Hz


def thermal_energy(kelvin):
    return const.k * kelvin / const.e * 1e3            # meV


def photon_energy(hertz):
    return const.h * hertz / const.e * 1e3             # meV


def static_current(voltage, kelvin=temperature):
    """Static current in nA; energy E = gap*cosh(u) removes the singularity."""
    v = np.atleast_1d(voltage).astype(float)[:, None]
    kt = thermal_energy(kelvin)
    u_max = np.arccosh(1 + (np.abs(v).max() + 40 * kt) / gap)
    u = np.linspace(0, u_max, 4001)
    energy = gap * np.cosh(u)
    fermi_difference = expit((v - energy) / kt) - expit(-(v + energy) / kt)
    return 1e3 / resistance * trapezoid(energy * fermi_difference, u, axis=1)


def driven_current(v0, vac, hertz, kelvin=temperature):
    quantum = photon_energy(hertz)
    n, w = orders_and_weights(vac / quantum)
    return np.sum(w * static_current(v0 + n * quantum, kelvin))


# Density of states: electron weight of pair-coupled levels up to energy e_top.
xi = np.linspace(-1, 1, 40001)
pair_matrix = np.empty((len(xi), 2, 2))
pair_matrix[:, 0, 0], pair_matrix[:, 1, 1] = xi, -xi
pair_matrix[:, 0, 1] = pair_matrix[:, 1, 0] = gap
level, vectors = np.linalg.eigh(pair_matrix)
for e_top in (0.25, 0.4, 0.8):
    inside = (level > 0) & (level < e_top)
    counted = np.sum(vectors[:, 0, :] ** 2 * inside) * (xi[1] - xi[0])
    integral = quad(lambda x: x / np.sqrt(x + gap), gap, e_top,
                    weight="alg", wvar=(-0.5, 0))[0]
    assert abs(counted / integral - 1) < 2e-3          # level-spacing error

# Static current: both signs of energy integrated directly; zero-kelvin limit.
kt = thermal_energy(temperature)
for v in (0.1, 0.15, 0.3):
    def both_signs(x):
        occupied = expit((v - x) / kt) - expit(-x / kt)
        occupied += expit((v + x) / kt) - expit(x / kt)
        return x / np.sqrt(x + gap) * occupied
    direct = sum(quad(both_signs, gap, 0.35, weight="alg", wvar=(-0.5, 0))[:1])
    direct += quad(lambda x: both_signs(x) / np.sqrt(x - gap), 0.35, 1.5)[0]
    assert abs(1e3 / resistance * direct / static_current(v)[0] - 1) < 1e-5
cold = static_current(0.4, 0.02)[0]
assert abs(cold / (1e3 * np.sqrt(0.4**2 - gap**2) / resistance) - 1) < 1e-4

quantum = photon_energy(frequency)
alpha = v_ac / quantum
n, w = orders_and_weights(alpha)
v_n = bias + n * quantum
i_n = static_current(v_n)
i_dc = np.sum(w * i_n)
i_undriven = static_current(bias)[0]
cycle = (np.arange(400) + 0.5) * np.pi / 400
i_classical = np.mean(static_current(bias + v_ac * np.cos(cycle)))
i_slow = driven_current(bias, v_ac, 0.2e9)
assert abs(i_slow / i_classical - 1) < 1e-2
assert abs(i_slow - i_classical) < abs(i_dc - i_classical)

print("junction example:")
print(f"  gap {gap:.2f} meV, resistance {resistance:.0f} kOhm, T {temperature:.2f} K")
print(f"  bias {bias:.2f} mV, ac amplitude {v_ac:.2f} mV, {frequency/1e9:.0f} GHz")
print(f"  thermal energy kT: {kt:.4f} meV")
print(f"  photon energy: {quantum:.4f} meV;  alpha: {alpha:.4f}")
print("  n, weight, shifted bias (mV), static (nA), product (nA):")
for m in range(-4, 5):
    j = np.where(n == m)[0][0]
    print(f"  {m:+d} {w[j]:.5f} {v_n[j]:+.4f} {i_n[j]:+.4f} {w[j]*i_n[j]:+.4f}")
near = np.abs(n) <= 4
print(f"  sum of weights, |n| <= 4: {w[near].sum():.7f}; all: {w.sum():.12f}")
print(f"  sum of n^2*weight: {np.sum(n**2*w):.6f}; alpha^2/2: {alpha**2/2:.6f}")
print(f"  current from |n| <= 4: {np.sum((w*i_n)[near]):.4f} nA")
print(f"  driven current, all orders: {i_dc:.4f} nA")
print(f"  undriven current: {i_undriven:.4f} nA; ratio {i_dc/i_undriven:.2f}")
print(f"  cycle average of static current: {i_classical:.4f} nA")
print(f"  weighted sum at 0.2 GHz, same amplitude: {i_slow:.4f} nA")

# ---------------- Sizes of neglected effects (rough inputs) -----------------
power = np.sum(w * v_n * i_n)                          # pW
print(f"  total power {power:.4f} pW, of it from dc source {bias*i_dc:.4f} pW")
phonon_coupling, volume = 2e9, 10e-18                  # W/(m^3 K^5), m^3
hot = (temperature**5 + power * 1e-12 / (phonon_coupling * volume)) ** 0.2
i_hot = driven_current(bias, v_ac, frequency, hot)
capacitance = 50e-15                                   # F
charging_shift = const.e / (2 * capacitance) * 1e3     # mV
i_charging = driven_current(bias - charging_shift, v_ac, frequency)
omega_rc = 2 * np.pi * frequency * resistance * 1e3 * capacitance
v_second = v_ac / (2 * omega_rc)                       # mV, scale of 2nd harmonic
beta = v_second / (2 * quantum)
largest_change = 0.0
for shift in (0, np.pi / 2, np.pi, 3 * np.pi / 2):
    factor = np.exp(-1j * (alpha * np.sin(theta) + beta * np.sin(2 * theta + shift)))
    w2 = np.array([abs(np.mean(factor * np.exp(1j * m * theta))) ** 2 for m in n])
    largest_change = max(largest_change, abs(np.sum(w2 * i_n) / i_dc - 1))
sheet_resistance, broadening = 1e-3, 1e-4              # kOhm, fraction of gap
ohmic = 1e3 * bias / resistance                        # nA
print("neglected effects, rough inputs:")
print(f"  electron-phonon constant {phonon_coupling:.0e} W/(m^3 K^5)")
print(f"  normal electrode volume {volume*1e18:.0f} um^3")
print(f"  heated electrons, all power in normal metal: {hot:.4f} K")
print(f"  current change by heating: {100*(i_hot/i_dc-1):+.2f} %")
print(f"  capacitance {capacitance*1e15:.0f} fF; e/2C: {charging_shift*1e3:.2f} uV")
print(f"  current change if bias drops by e/2C: {100*(i_charging/i_dc-1):+.2f} %")
print(f"  omega*R*C: {omega_rc:.1f}; second-harmonic scale {v_second*1e3:.2f} uV")
print(f"  largest current change by that harmonic: {100*largest_change:.2f} %")
print(f"  film sheet resistance {sheet_resistance*1e3:.0f} Ohm")
print(f"  Andreev current scale: {1e3*ohmic*sheet_resistance/resistance:.2f} pA")
print(f"  gap broadening, fraction of gap: {broadening:.0e}")
print(f"  leakage current scale: {1e3*ohmic*broadening:.2f} pA")
print(f"  photon energy / pair-breaking energy: {quantum/(2*gap):.3f}")
assert quantum < 2 * gap
print("OK")
```

It prints:

```
largest |sum of weights - 1|, alpha = 0.3 to 12: 6.7e-16
simulated junction, units hbar = e = omega = 1:
  bias 0.3, alpha 1.5, levels L 201, R 61
  undriven current:                1.5084e-06
  driven current, time evolution:  7.3635e-05
  driven current, weighted sum:    7.3635e-05
  cycle average of static current: 8.3027e-05
  absorbed power, time evolution:  1.1369e-04
  absorbed power, weighted sum:    1.1362e-04
junction example:
  gap 0.20 meV, resistance 10 kOhm, T 0.20 K
  bias 0.15 mV, ac amplitude 0.12 mV, 20 GHz
  thermal energy kT: 0.0172 meV
  photon energy: 0.0827 meV;  alpha: 1.4508
  n, weight, shifted bias (mV), static (nA), product (nA):
  -4 0.00011 -0.1809 -2.0455 -0.0002
  -3 0.00310 -0.0981 -0.0205 -0.0001
  -2 0.04835 -0.0154 -0.0001 -0.0000
  -1 0.30312 +0.0673 +0.0034 +0.0010
  +0 0.29063 +0.1500 +0.4019 +0.1168
  +1 0.30312 +0.2327 +11.0729 +3.3565
  +2 0.04835 +0.3154 +24.2322 +1.1716
  +3 0.00310 +0.3981 +34.3753 +0.1066
  +4 0.00011 +0.4809 +43.7046 +0.0047
  sum of weights, |n| <= 4: 0.9999952; all: 1.000000000000
  sum of n^2*weight: 1.052401; alpha^2/2: 1.052401
  current from |n| <= 4: 4.7569 nA
  driven current, all orders: 4.7570 nA
  undriven current: 0.4019 nA; ratio 11.84
  cycle average of static current: 5.1254 nA
  weighted sum at 0.2 GHz, same amplitude: 5.1254 nA
  total power 1.2131 pW, of it from dc source 0.7135 pW
neglected effects, rough inputs:
  electron-phonon constant 2e+09 W/(m^3 K^5)
  normal electrode volume 10 um^3
  heated electrons, all power in normal metal: 0.2071 K
  current change by heating: +0.21 %
  capacitance 50 fF; e/2C: 1.60 uV
  current change if bias drops by e/2C: -2.49 %
  omega*R*C: 62.8; second-harmonic scale 0.95 uV
  largest current change by that harmonic: 0.04 %
  film sheet resistance 1 Ohm
  Andreev current scale: 1.50 pA
  gap broadening, fraction of gap: 1e-04
  leakage current scale: 1.50 pA
  photon energy / pair-breaking energy: 0.207
OK
```
